## 1. Counting points is not enough

Suppose a smooth periodic function is averaged over the Brillouin zone of a simple cubic crystal, and the quality of a k-grid is judged by its number of points. A cubic grid of 64 points should then beat any grid of 54. In the example of section 8 it does not: a body-centred cubic (bcc) grid of 54 points has the smaller error. At almost equal cost, 128 points against 125, the errors differ by a factor of about 17.

What the number of points leaves out is their arrangement. The Moreno-Soler criterion measures it by one length, the shortest nonzero vector \(r\) of a lattice in real space. For \(N\) grid points and a crystal cell of volume \(\Omega\), the result to be shown is

\[
N\Omega\;\ge\;\frac{r^3}{\sqrt2},
\tag{1}
\]

with equality if and only if that lattice is face-centred cubic (fcc), which makes the k-grid bcc. Here \(N\) counts all points in the full zone, before any reduction by symmetry.

## 2. A grid and its superlattice

Let the columns of the matrix \(C\) be primitive vectors of the crystal, and let \(M\) be an integer matrix with nonzero determinant. The columns of \(S=CM\) span a superlattice, that is, a sublattice of the crystal lattice. Its cell volume is

\[
V=|\det S|=|\det M|\,\Omega .
\]

The k-grid consists of the points \(\mathbf k_0+\mathbf q\), where \(\mathbf k_0\) is a fixed offset and \(\mathbf q=2\pi S^{-T}\mathbf m\), with integer \(\mathbf m\), runs through the reciprocal lattice of \(S\). The grid cell has volume \((2\pi)^3/V\) and the Brillouin zone has volume \((2\pi)^3/\Omega\). The number of inequivalent points is the ratio, \(N=V/\Omega=|\det M|\).

Take a periodic function with absolutely summable Fourier coefficients,

\[
f(\mathbf k)=\sum_{\mathbf R}f_{\mathbf R}\,e^{i\mathbf k\cdot\mathbf R},
\]

where \(\mathbf R\) runs over crystal lattice vectors. Its exact zone average is \(f_{\mathbf 0}\). The grid average requires

\[
\frac1N\sum_{\mathbf q}e^{i(\mathbf k_0+\mathbf q)\cdot\mathbf R}.
\]

If some grid vector \(\mathbf q'\) has \(e^{i\mathbf q'\cdot\mathbf R}\neq1\), replacing \(\mathbf q\) by \(\mathbf q+\mathbf q'\) merely reorders the sum but multiplies it by that factor, so the sum is zero. If there is no such \(\mathbf q'\), every term equals \(e^{i\mathbf k_0\cdot\mathbf R}\), and so does the average. To see when this happens, write \(\mathbf R=S\mathbf x\). Then \(\mathbf q\cdot\mathbf R=2\pi\,\mathbf m\cdot\mathbf x\), which is a multiple of \(2\pi\) for every integer \(\mathbf m\) precisely when \(\mathbf x\) is integer, that is, when \(\mathbf R\) belongs to the superlattice. Hence

\[
\text{grid average}-f_{\mathbf 0}
=\sum_{\mathbf T\in S,\;\mathbf T\ne\mathbf 0}f_{\mathbf T}\,e^{i\mathbf k_0\cdot\mathbf T}.
\tag{2}
\]

The grid mistakes a harmonic belonging to a superlattice vector for a constant. Harmonics with \(|\mathbf R|<r\) are all averaged correctly. If \(|f_{\mathbf R}|\) depends on \(|\mathbf R|\) alone and falls quickly, the vectors of length \(r\) dominate the error, apart from cancellations among their phases. This is the reason for making \(r\) large. It presupposes a smooth integrand; a function that jumps at a Fermi surface cannot have absolutely summable coefficients, since such a series is continuous.

Now place a sphere of diameter \(r\) at every superlattice point. No two points are closer than \(r\), so the spheres do not overlap, and they fill the fraction

\[
\frac{\pi r^3}{6V}
\]

of space. Maximizing \(r\) at fixed \(V=N\Omega\) is therefore the problem of the densest lattice packing of equal spheres. Packings that are not lattices do not enter. The proof of (1) follows in three steps: one layer, the next layer, and the case of equality.

## 3. One layer

Let \(\mathbf a\) be a shortest nonzero superlattice vector, so that \(a=|\mathbf a|=r\). Let \(\mathbf b\) be a shortest one not parallel to \(\mathbf a\), with \(b=|\mathbf b|\ge a\). Choose the sign of \(\mathbf b\) such that \(g=\mathbf a\cdot\mathbf b\ge0\). Since \(\mathbf b-\mathbf a\) is not parallel to \(\mathbf a\) either, it is no shorter than \(\mathbf b\):

\[
a^2+b^2-2g\ge b^2
\quad\Longrightarrow\quad
0\le g\le\tfrac12a^2 .
\tag{3}
\]

The triangle with corners \(\mathbf 0,\mathbf a,\mathbf b\) has no obtuse angle. The scalar products of the two sides that meet at these corners are \(g\ge0\), \(a^2-g>0\) and \(b^2-g>0\).

Let \(A\) be the area of the parallelogram spanned by \(\mathbf a\) and \(\mathbf b\), so that \(A^2=a^2b^2-g^2\). The angle \(\gamma\) at the origin has \(\sin\gamma=A/(ab)\). By the law of sines the circumradius is \(R=|\mathbf a-\mathbf b|/(2\sin\gamma)\), hence

\[
R^2=\frac{a^2b^2(a^2+b^2-2g)}{4A^2}.
\tag{4}
\]

**Every point of the plane lies within \(R\) of a point \(m\mathbf a+n\mathbf b\) with integers \(m,n\).** The plane is tiled by translates of this triangle and of its point reflection, so it suffices to look at one triangle. As no angle is obtuse, the circumcentre lies inside it or on its edge. Join the circumcentre to the corners and to the midpoints of the sides. This cuts the triangle into right triangles, some possibly of zero area, each having a hypotenuse of length \(R\) from a corner to the circumcentre. A disc of radius \(R\) about that corner contains the whole right triangle, and only the circumcentre lies on its rim.

The combination needed below is \(A^2(b^2-R^2)\). From (4),

\[
\begin{aligned}
A^2(b^2-R^2)
&=(a^2b^2-g^2)\,b^2-\tfrac14a^2b^2(a^2+b^2-2g)\\
&=a^2b^4-b^2g^2-\tfrac14a^4b^2-\tfrac14a^2b^4+\tfrac12a^2b^2g\\
&=\tfrac34a^2b^4-\tfrac14a^4b^2+b^2g\left(\tfrac12a^2-g\right).
\end{aligned}
\]

Subtract \(\tfrac12a^6\) from the two terms without \(g\) and factorize:

\[
\tfrac34a^2b^4-\tfrac14a^4b^2-\tfrac12a^6
=\tfrac14a^2\,(3b^4-a^2b^2-2a^4)
=\tfrac14a^2(b^2-a^2)(3b^2+2a^2).
\]

Therefore

\[
A^2(b^2-R^2)=\tfrac12a^6+b^2g\left(\tfrac12a^2-g\right)
+\tfrac14a^2(b^2-a^2)(3b^2+2a^2).
\tag{5}
\]

By (3) and \(b\ge a\), the last two terms are not negative. The left side is thus at least \(a^6/2\), and in particular \(R<b\).

**The vectors \(\mathbf a\) and \(\mathbf b\) generate all superlattice vectors in their plane.** Suppose \(\mathbf w\) were an exception. Subtract the nearest point \(m\mathbf a+n\mathbf b\). The remainder is a nonzero superlattice vector no longer than \(R<b\), so it must be parallel to \(\mathbf a\). A superlattice vector parallel to \(\mathbf a\) is an integer multiple of \(\mathbf a\), since otherwise subtracting a suitable multiple would leave a nonzero vector shorter than \(\mathbf a\). So \(\mathbf w\) was no exception.

## 4. The next layer

Consider superlattice vectors outside this plane. Adding vectors of the layer leaves their height unchanged and can bring the in-plane part to a length of at most \(R\). A bounded region holds finitely many lattice points, so there is a smallest positive height \(h\). Let \(\mathbf c\) be a vector of that height whose in-plane part has been shortened as far as possible, to length \(\rho\le R\).

Every other height is a multiple of \(h\), since otherwise a smaller positive one could be formed. So \(\mathbf a,\mathbf b,\mathbf c\) form a primitive basis and \(V=Ah\). As \(\mathbf c\) is not parallel to \(\mathbf a\), it is no shorter than \(\mathbf b\):

\[
h^2+\rho^2=c^2\ge b^2
\quad\Longrightarrow\quad
h^2\ge b^2-\rho^2\ge b^2-R^2 .
\tag{6}
\]

Multiplying by \(A^2\) and using (5),

\[
V^2=A^2h^2\ge A^2(b^2-R^2)\ge\tfrac12a^6=\tfrac12r^6 .
\]

The square root is (1).

The geometry behind this is a competition. Among layers with \(b=a\), a denser one has a smaller area but shallower hollows, so the next layer sits higher. A more open one has deeper hollows. For these layers the last term of (5) vanishes, and the remaining excess \(b^2g(a^2/2-g)\) is zero at both ends of the interval for \(g\). The square and the triangular layer are equally good, and every rhombic layer between them is worse.

## 5. The case of equality

Equality in (1) requires equality at each step. From (5), \(b=a=r\), and either \(g=0\) or \(g=r^2/2\). From (6), \(\rho=R\) and \(c=r\). The in-plane part of \(\mathbf c\) is then at distance \(R\) from its nearest layer point, so it sits at a circumcentre. After a shift by a layer vector, and if necessary a reversal of both \(\mathbf a\) and \(\mathbf b\), it is the circumcentre of the triangle \(\mathbf 0,\mathbf a,\mathbf b\). That point is equally far from \(\mathbf 0\) and \(\mathbf a\), and from \(\mathbf 0\) and \(\mathbf b\), so

\[
\mathbf c\cdot\mathbf a=\mathbf c\cdot\mathbf b=\tfrac12r^2 .
\]

*Triangular layer,* \(g=r^2/2\). The basis \(\mathbf a,\mathbf b,\mathbf c\) has three vectors of length \(r\) with all mutual products \(r^2/2\).

*Square layer,* \(g=0\). Take the basis \(\mathbf b,\mathbf c,\mathbf c-\mathbf a\), which spans the same lattice because \(\mathbf a=\mathbf c-(\mathbf c-\mathbf a)\). Then

\[
|\mathbf c-\mathbf a|^2=r^2-r^2+r^2=r^2,\qquad
\mathbf c\cdot(\mathbf c-\mathbf a)=\tfrac12r^2,\qquad
\mathbf b\cdot(\mathbf c-\mathbf a)=\tfrac12r^2 ,
\]

and \(\mathbf b\cdot\mathbf c=r^2/2\) as before. The lengths and products agree with the triangular case, so the two lattices are the same up to orientation.

An fcc lattice of cube edge \(L\) has the primitive vectors \(\tfrac L2(0,1,1)\), \(\tfrac L2(1,0,1)\), \(\tfrac L2(1,1,0)\). Their squared lengths are \(L^2/2\) and their mutual products \(L^2/4\), which is the pattern just found, with \(r=L/\sqrt2\). Conversely, every fcc lattice gives equality, since \(V=L^3/4=(\sqrt2\,r)^3/4=r^3/\sqrt2\).

The reciprocal vectors of this basis are

\[
\tfrac{2\pi}L(-1,1,1),\qquad \tfrac{2\pi}L(1,-1,1),\qquad \tfrac{2\pi}L(1,1,-1).
\]

They span a bcc lattice of cube edge \(4\pi/L\). The optimal k-grid is bcc.

## 6. What is gained

A simple cubic (sc) superlattice has \(V=r^3\). At equal \(r\) it needs \(\sqrt2\approx1.414\) times as many points as the fcc one. At equal \(N\), the fcc superlattice has \(r\) longer by the factor \(2^{1/6}\approx1.122\). A bcc superlattice of cube edge \(L\) has \(r=\sqrt3L/2\) and \(V=L^3/2=4r^3/(3\sqrt3)\approx0.770\,r^3\), which lies between the two.

A convenient figure of merit is

\[
\eta=\frac{r^3}{\sqrt2\,N\Omega}\le1 ,
\]

with the values 0.707, 0.919 and 1 for sc, bcc and fcc superlattices.

## 7. When the bound can be reached

The superlattice is not free: it must consist of crystal lattice vectors. Equality in (1) thus requires the crystal to contain an fcc sublattice with exactly \(N\) crystal cells per primitive cell. Let \(a_0\) be the cube edge of a cubic crystal, and insert the possible values of \(r^2\) in \((N\Omega)^2=r^6/2\), with \(n\) a positive integer.

- **sc crystal:** \(\Omega=a_0^3\) and \(r^2=na_0^2\) give \(2N^2=n^3\). So \(n=2q\) is even and \(N^2=4q^3\). Then \(q^3=(N/2)^2\) is a perfect square, which forces \(q=m^2\) and \(N=2m^3\).
- **fcc crystal:** \(\Omega=a_0^3/4\) and \(r^2=na_0^2/2\) give \(N^2=n^3\), so \(n=m^2\) and \(N=m^3\).
- **bcc crystal:** \(\Omega=a_0^3/2\) and \(r^2=na_0^2/4\) give \(n^3=32N^2\). With \(n=2q\), \(q^3=(2N)^2\), so \(q=k^2\) and \(2N=k^3\). Then \(k=2m\) is even and \(N=4m^3\).

All these values occur. For sc and bcc crystals take the fcc superlattice of cube edge \(2ma_0\); for fcc crystals enlarge the crystal lattice itself by \(m\). In an fcc crystal, the ordinary uniform division of the primitive reciprocal vectors by \(m\) is therefore already optimal.

A search through all sublattices up to \(N=32\) finds equality at \(N=2,16\) for sc, \(1,8,27\) for fcc and \(4,32\) for bcc, as derived. Between these values the bound can be far off. For the sc crystal at \(N=27\), no superlattice has \(r\) above \(3a_0\), the value of the plain cubic grid, although (1) would allow \(3.37a_0\).

Less symmetric crystals may have to wait long. For a tetragonal crystal with axial ratio 1.3, \(r^2/a_0^2=i+1.69j\) with integers \(i,j\), where \(a_0\) is now the shorter edge. With the integer \(p=100i+169j\), equality becomes

\[
p^3=2\cdot169\cdot10^4N^2=2^5\,5^4\,13^2\,N^2 .
\]

Every prime must occur on the right with an exponent divisible by three, which requires at least \(N=2^2\cdot5\cdot13^2=3380\). This value is reached. A block of \(13\times13\times10=1690\) cells forms a cube of edge \(13a_0\), and the fcc superlattice of cube edge \(26a_0\) holds two such cubes per primitive cell, as for the sc crystal with \(m=1\), so \(N=2\times1690=3380\). Up to \(N=32\) the best figure of merit is \(\eta=0.964\), first reached at \(N=4\). If the squared axial ratio \(x\) is a transcendental number, equality would read \(2N^2x=(i+jx)^3\) and would have to hold as an identity between polynomials. The \(x^3\) term demands \(j=0\), and the right side then lacks the term in \(x\). The bound is never reached.

It can still be approached in any crystal. Let \(F\) hold fcc primitive vectors of length 1, and round \(C^{-1}sF\) to the nearest integer matrix \(M\) for a large scale \(s\). Then \(CM=sF+CE\), with entries of \(E\) no larger than \(1/2\), or

\[
CM=\left(1+\tfrac1s\,CEF^{-1}\right)sF .
\]

This is the wanted fcc lattice under a strain of order \(1/s\). Both \(r\) and \(V\) change by relative amounts of that order, so \(\eta=1-O(1/s)\). For a triclinic test crystal with edges 1, 1.12 and 1.44, \(\eta\) is 0.893, 0.986 and 0.999 at \(s=10\), 100 and 1000. These scales correspond to \(N=450\), about \(4.6\times10^5\) and about \(4.6\times10^8\) points. For a given small \(N\), the largest \(r\) is found by searching the sublattices.

## 8. Worked example

Take a simple cubic model crystal with \(a_0=4\) Å, so \(\Omega=64\) Å\(^3\), and one Gaussian pocket per zone of width \(w=0.25\) Å\(^{-1}\):

\[
f(\mathbf k)=\sum_{\mathbf G}e^{-|\mathbf k+\mathbf G|^2/(2w^2)} ,
\]

where \(\mathbf G\) runs over reciprocal lattice vectors. The sum over \(\mathbf G\) turns the integral over one zone into an integral over all k-space:

\[
f_{\mathbf R}=\frac{\Omega}{(2\pi)^3}\int e^{-k^2/(2w^2)}e^{-i\mathbf k\cdot\mathbf R}\,d^3k
=\frac{\Omega w^3}{(2\pi)^{3/2}}\,e^{-w^2R^2/2}.
\]

Here \(R\) denotes the length of \(\mathbf R\), not the circumradius of sections 3 to 5. The coefficients depend on that length alone, as the criterion assumes. With \(wa_0=1\), the exact average is \(f_{\mathbf 0}=(2\pi)^{-3/2}=0.0635\). By (2), the error relative to \(f_{\mathbf 0}\) for \(\mathbf k_0=\mathbf 0\) is \(\sum_{\mathbf T\neq\mathbf 0}e^{-w^2T^2/2}\).

For the cubic grid with \(N=64\), \(r=4a_0=16\) Å and \(w^2r^2/2=8\). There are 6 shortest vectors, so the error is close to \(6e^{-8}\approx2.01\times10^{-3}\). For the bcc grid with \(N=54\), \(m=3\) and \(r=3\sqrt2\,a_0=16.97\) Å. As a check of (1), \(N\Omega=54\times64=3456\) Å\(^3\), equal to \(r^3/\sqrt2\). Now \(w^2r^2/2=9\) and there are 12 shortest vectors, so the error is close to \(12e^{-9}\approx1.48\times10^{-3}\). The doubled number of vectors takes back part of the gain from the longer \(r\): the ratio of the errors is \(2e^{-1}\approx0.74\).

The errors from direct summation over the grids are:

| superlattice | \(N\) | \(r\) (Å) | relative error |
|---|---|---|---|
| fcc | 16 | 11.31 | \(2.2\times10^{-1}\) |
| sc | 27 | 12.00 | \(6.8\times10^{-2}\) |
| sc | 64 | 16.00 | \(2.01\times10^{-3}\) |
| fcc | 54 | 16.97 | \(1.48\times10^{-3}\) |
| sc | 125 | 20.00 | \(2.24\times10^{-5}\) |
| bcc | 108 | 20.78 | \(1.11\times10^{-5}\) |
| fcc | 128 | 22.63 | \(1.35\times10^{-6}\) |

For this width the error of the seven grids in the table falls in the order of \(r\), not in the order of \(N\). The order depends on the width. For general \(w\), the shortest vectors give the ratio \(12e^{-9(wa_0)^2}/\bigl(6e^{-8(wa_0)^2}\bigr)=2e^{-(wa_0)^2}\) between the errors of the 54-point and 64-point grids. It exceeds 1 when \((wa_0)^2<\ln2\), that is, for \(wa_0\) below about 0.83, and for such narrower pockets the 64-point grid is the better one. The accompanying program also tests (2) on each of these grids with and without an offset, and the inequalities of sections 3 and 4 on random and strained lattices.

## 9. Where the criterion stops

**Particular harmonics.** The length \(r\) guarantees correct averages for \(|\mathbf R|<r\) and says nothing about a single harmonic with \(|\mathbf R|\ge r\). The function \(\cos(3k_xa_0)\cos(3k_ya_0)\) has average zero and contains \(\mathbf R=(\pm3,\pm3,0)a_0\). These vectors belong to the fcc superlattice with \(N=54\), whose grid without offset returns 1. They do not belong to the cubic one with \(N=64\), whose grid returns 0. If \(f_{\mathbf R}\) decays differently in different directions, the ranking by \(r\) can fail in the same way.

**Offsets and symmetry.** Shift the 27-point cubic grid by \(1/12\) of each reciprocal vector. For \(\mathbf T=3a_0(n_1,n_2,n_3)\) the phase is \(\mathbf k_0\cdot\mathbf T=\tfrac\pi2(n_1+n_2+n_3)\). The Gaussian coefficients do not change when one \(n_i\) changes sign, and for odd \(n_i\) the two phase factors \(e^{\pm i\pi n_i/2}\) add to zero. The first vectors to survive have a single \(n_i=\pm2\) and length 24 Å. They give \(-6e^{-18}\approx-9.1\times10^{-8}\), against \(6.8\times10^{-2}\) without offset.

This does not contradict (1). The mirror planes of \(f\) map the shifted grid onto eight different grids with the same average. Along each axis their points lie at \(\pm\tfrac1{12}+\tfrac j3\) with integer \(j\), which is an even spacing of \(\tfrac16\). Together they form a cubic grid of \(6^3=216\) points, whose superlattice has \(r=6a_0=24\) Å. For a symmetric integrand, the criterion can be applied to the union of the grid and its images if, as here, they form a uniform grid and cover each of its points equally often. For other offsets the union need not be uniform, and (1) was not derived for such a set of points. In either case the cost is the number of inequivalent points at which \(f\) is evaluated. Inequality (1) does not decide which grid is best by that measure.

## What the check program prints

Only the program's output is given here, without the listing.

```
Superlattice: N*Omega/r^3, packing fraction, eta
  sc   1.00000 0.52360 0.70711
  bcc  0.76980 0.68017 0.91856
  fcc  0.70711 0.74048 1.00000
Points sc/fcc at equal r: 1.41421
r fcc/sc at equal N: 1.12246
Smallest sqrt(2)*V/r^3, 374 random lattices: 1.17367
Smallest sqrt(2)*V/r^3, 400 strained fcc lattices: 1.01200
Sublattices searched per crystal, N = 1 to 32: 22528
N reaching the bound, sc crystal: [2, 16]
N reaching the bound, fcc crystal: [1, 8, 27]
N reaching the bound, bcc crystal: [4, 32]
Optimal sublattices found, all with bcc k-grid: 11
sc crystal: N, best r/a, bound on r/a, best eta
    8 2.0000 2.2449 0.7071
   16 2.8284 2.8284 1.0000
   27 3.0000 3.3674 0.7071
   32 3.4641 3.5636 0.9186
Tetragonal c/a=1.3: best eta 0.9639 at N = 4 (N up to 32)
Tetragonal c/a=1.3: first N reaching the bound: 3380
Triclinic crystal, rounded fcc: scale s, N, eta
     10        450 0.89307
    100     463488 0.98603
   1000  459147010 0.99894
Example: a = 4.0 angstrom, w = 0.25 1/angstrom, Omega = 64.0 angstrom^3
Exact zone mean of the pocket: 0.063494
Superlattice, N, r (angstrom), eta, relative error (no offset)
  fcc    16  11.3137 1.0000 2.219e-01
  sc     27  12.0000 0.7071 6.815e-02
  sc     64  16.0000 0.7071 2.014e-03
  fcc    54  16.9706 1.0000 1.481e-03
  sc    125  20.0000 0.7071 2.236e-05
  bcc   108  20.7846 0.9186 1.106e-05
  fcc   128  22.6274 1.0000 1.350e-06
N=54: N*Omega = 3456.0 angstrom^3, r^3/sqrt(2) = 3456.0 angstrom^3
N=27 sc, relative error without offset: 6.815e-02
N=27 sc, offset 1/12 of each reciprocal vector: -9.138e-08
Mean of cos(3 kx a)cos(3 ky a), exact 0: fcc N=54 1.000, sc N=64 0.000
PASS
```
